# The perturbative polarisation orbital and its closed form for hydrogen 1s: a program that tests the result

```python
# Result under test (Hartree atomic units):
#   the polarisation orbital phi(r) of an orbital [u(r)/r] Y_lm solves
#     (h_{l+1} - eps) phi = r u,  h_L = -1/2 d2/dr2 + L(L+1)/(2 r^2) + V(r),
#   and for hydrogen 1s, u = 2 r exp(-r), it is phi = 2 (r^2 + r^3/2) exp(-r).
# phi and u are reduced radial functions (r times the radial factor).
# The perturbation is F z; c(L,m) couples Y_{L-1,m} and Y_{L,m} through cos(theta);
# alpha = 2 c^2 * integral(u r phi) is the polarisability from the l+1 channel.
import math
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import lpmv


def coupling(L, m):
    return math.sqrt((L * L - m * m) / (4.0 * L * L - 1.0))


# --- angular factors against quadrature, including absence of other components
nodes, gl_weights = np.polynomial.legendre.leggauss(24)


def theta_function(l, m):
    norm = (2 * l + 1) / 2 * math.factorial(l - m) / math.factorial(l + m)
    return math.sqrt(norm) * lpmv(m, l, nodes)


for l in range(4):
    for m in range(l + 1):
        f = theta_function(l, m)
        up = np.sum(gl_weights * theta_function(l + 1, m) * nodes * f)
        assert abs(up - coupling(l + 1, m)) < 1e-12
        down = 0.0
        if l > m:
            down = np.sum(gl_weights * theta_function(l - 1, m) * nodes * f)
        total = np.sum(gl_weights * (nodes * f) ** 2)
        assert abs(total - up**2 - down**2) < 1e-12

# --- three-dimensional first-order equation in Cartesian coordinates
x, y, z = sp.symbols("x y z", real=True)
radius = sp.sqrt(x**2 + y**2 + z**2)


def source_ratio(trial, point):
    """(H0 - eps) trial divided by z exp(-r); must be constant for a solution."""
    lap = sum(sp.diff(trial, q, 2) for q in (x, y, z))
    value = (-lap / 2 - trial / radius + trial / 2) / (z * sp.exp(-radius))
    return float(sp.N(value.subs(dict(zip((x, y, z), point))), 20))


third = sp.Rational(1, 3)
points = [(third, 2 * third, 2 * third), (2 * third, 4 * third, 4 * third)]
right_trial = z / radius * (radius + radius**2 / 2) * sp.exp(-radius)
wrong_trial = z / radius * (radius**2 + radius**3 / 2) * sp.exp(-radius)
right_ratio = [source_ratio(right_trial, p) for p in points]
wrong_ratio = [source_ratio(wrong_trial, p) for p in points]
assert max(abs(v - 1) for v in right_ratio) < 1e-12
assert abs(wrong_ratio[0] - wrong_ratio[1]) > 0.1


# --- outward integration: only a2 = 1 gives a decaying solution
def phi_exact(r):
    return 2 * (r**2 + r**3 / 2) * np.exp(-r)


def integrate_outward(a2, r_end):
    def rhs(r, v):
        return [v[1], 2 * ((1 / r**2 - 1 / r + 0.5) * v[0] - 2 * r**2 * np.exp(-r))]
    s = 1e-3
    start = [2 * a2 * (s**2 + s**3 / 2) * math.exp(-s),
             2 * a2 * (2 * s + s**2 / 2 - s**3 / 2) * math.exp(-s)]
    sol = solve_ivp(rhs, (s, r_end), start, method="DOP853", rtol=1e-11, atol=1e-15)
    assert sol.success
    return sol.y[0, -1]


def phi_series(a2, r):
    tail = sum(2.0**(k - 4) * 120 / math.factorial(k + 1) * r**k for k in range(4, 90))
    return 2 * math.exp(-r) * (a2 * (r**2 + r**3 / 2) + (a2 - 1) / 5 * tail)


r_end = 8.0
outward = {a2: integrate_outward(a2, r_end) for a2 in (0.9, 1.0, 1.1)}
for a2, value in outward.items():
    assert abs(value - phi_series(a2, r_end)) < 1e-4 * max(1.0, abs(value))
assert abs(outward[1.0] - phi_exact(r_end)) < 1e-4


# --- Chebyshev collocation on [0, rc] with zero boundary values
class Box:
    def __init__(self, rc, n):
        k = np.arange(n + 1)
        t = np.cos(np.pi * k / n)
        c = np.where((k == 0) | (k == n), 2.0, 1.0) * (-1.0) ** k
        D = np.outer(c, 1 / c) / (t[:, None] - t[None, :] + np.eye(n + 1))
        D -= np.diag(D.sum(axis=1))
        D *= 2 / rc
        self.r_full = (t + 1) * rc / 2
        self.r = self.r_full[1:-1]
        self.kinetic = -0.5 * (D @ D)[1:-1, 1:-1]
        self.weights = np.linalg.inv(D[:-1, :-1])[0][1:]

    def hamiltonian(self, L):
        return self.kinetic + np.diag(L * (L + 1) / (2 * self.r**2) - 1 / self.r)

    def integral(self, f):
        return float(self.weights @ f)

    def state(self, matrix, index=0):
        values, vectors = np.linalg.eig(matrix)
        i = np.argsort(values.real)[index]
        v = vectors[:, i]
        v = (v / v[np.argmax(abs(v))]).real
        return float(values[i].real), v


def polarise(box, l, m, field):
    """Sternheimer solution, checked against diagonalisation in a finite field."""
    n, r = len(box.r), box.r
    eps, u = box.state(box.hamiltonian(l))
    u = u / math.sqrt(box.integral(u * u))
    upper = box.state(box.hamiltonian(l + 1))[0]
    assert upper > eps
    phi = np.linalg.solve(box.hamiltonian(l + 1) - eps * np.eye(n), r * u)
    c = coupling(l + 1, m)
    alpha = 2 * c**2 * box.integral(u * r * phi)
    big = np.zeros((3 * n, 3 * n))
    for j in range(3):
        a = slice(j * n, (j + 1) * n)
        big[a, a] = box.hamiltonian(l + j)
        if j < 2:
            b = slice((j + 1) * n, (j + 2) * n)
            big[a, b] = big[b, a] = np.diag(field * coupling(l + j + 1, m) * r)
    energy, v = box.state(big)
    v = v / box.integral(u * v[:n])
    response = -v[n:2 * n] / (field * c)
    assert np.max(abs(response - phi)) < 1e-3 * np.max(abs(phi))
    alpha_field = -2 * (energy - eps) / field**2
    assert abs(alpha_field / alpha - 1) < 1e-3
    return eps, upper, u, phi, alpha, alpha_field


free_box, wall_radius = Box(25.0, 70), 5.0
wall_box, wide_box = Box(wall_radius, 40), Box(50.0, 80)
free = polarise(free_box, 0, 0, 1e-3)
wall = polarise(wall_box, 0, 0, 1e-3)
two_p = polarise(wide_box, 1, 1, 1e-4)
assert np.max(abs(free[3] - phi_exact(free_box.r))) < 1e-6
assert abs(free[4] - 4.5) < 1e-6

# --- hydrogen 2s: degenerate 2p with nonzero dipole integral, so no solution
e_2s, u_2s = wide_box.state(wide_box.hamiltonian(0), 1)
e_2p, u_2p = wide_box.state(wide_box.hamiltonian(1), 0)
overlap_2s2p = abs(wide_box.integral(u_2s * wide_box.r * u_2p)) / math.sqrt(
    wide_box.integral(u_2s**2) * wide_box.integral(u_2p**2))
assert abs(e_2s - e_2p) < 1e-6 and overlap_2s2p > 1.0


# --- normalisation, peak and mean radius of the free polarisation orbital
def integrate(f):
    return quad(f, 0, 80, limit=300, epsabs=1e-13, epsrel=1e-11, points=[2, 8, 20])[0]


def shape(r):
    return (r**2 + r**3 / 2) * np.exp(-r)


norm_integral = integrate(lambda r: shape(r) ** 2)
mean_radius = integrate(lambda r: r * shape(r) ** 2) / norm_integral
peak = minimize_scalar(lambda r: -shape(r), bounds=(0.5, 8), method="bounded",
                       options={"xatol": 1e-9}).x
assert abs(norm_integral - 129 / 32) < 1e-9
assert abs(peak - (1 + math.sqrt(17)) / 2) < 1e-5


# --- one p function added to 1s: formula against 2x2 diagonalisation in a field
def single_p(chi, dchi):
    norm = integrate(lambda r: chi(r) ** 2)
    dipole = integrate(lambda r: 2 * r * np.exp(-r) * r * chi(r)) / math.sqrt(norm)
    energy = integrate(lambda r: dchi(r) ** 2 / 2
                       + (chi(r) / r) ** 2 - chi(r) ** 2 / r) / norm
    c, field = coupling(1, 0), 1e-3
    formula = 2 * c**2 * dipole**2 / (energy + 0.5)
    matrix = [[-0.5, field * c * dipole], [field * c * dipole, energy]]
    direct = -2 * (np.linalg.eigvalsh(matrix)[0] + 0.5) / field**2
    assert abs(direct / formula - 1) < 1e-4
    return formula, energy


def slater(zeta):
    return single_p(lambda r: r**2 * np.exp(-zeta * r),
                    lambda r: (2 * r - zeta * r**2) * np.exp(-zeta * r))


alpha_phi, energy_phi = single_p(
    shape, lambda r: (2 * r + r**2 / 2 - r**3 / 2) * np.exp(-r))
alpha_2p, energy_2p = slater(0.5)
best_zeta = minimize_scalar(lambda s: -slater(s)[0], bounds=(0.4, 1.6),
                            method="bounded", options={"xatol": 1e-7}).x
alpha_best, energy_best = slater(best_zeta)
assert abs(alpha_phi - free[4]) < 1e-6
assert alpha_2p < alpha_best < alpha_phi

# --- confined orbital: normalised shape and mean radius
wall_norm = wall_box.integral(wall[3] ** 2)
wall_mean = wall_box.integral(wall_box.r * wall[3] ** 2) / wall_norm
wall_values = np.concatenate(([0.0], wall[3] / math.sqrt(wall_norm), [0.0]))
wall_shape = np.polynomial.Chebyshev.fit(wall_box.r_full, wall_values, 40)
assert np.max(abs(wall_shape(wall_box.r_full) - wall_values)) < 1e-8

bohr = physical_constants["Bohr radius"][0] * 1e10
print("Source ratio at r = 1 and 2 bohr (constant for a solution)")
print(f"  R = (r + r^2/2) exp(-r):   {right_ratio[0]:.4f}  {right_ratio[1]:.4f}")
print(f"  R = (r^2 + r^3/2) exp(-r): {wrong_ratio[0]:.4f}  {wrong_ratio[1]:.4f}")
print(f"Outward integration, phi at r = {r_end:.1f} bohr (atomic units)")
for a2, value in outward.items():
    print(f"  a2 = {a2:.1f}: {value:.4f}")
print("Free hydrogen 1s")
print(f"  1s energy: {free[0]:.6f} hartree")
print(f"  lowest p energy: {free[1]:.6f} hartree")
print(f"  integral of (r^2+r^3/2)^2 exp(-2r): {norm_integral:.5f} (atomic units)")
print(f"  normalisation factor: {1 / math.sqrt(norm_integral):.5f} (atomic units)")
print(f"  peak of phi: {peak:.4f} bohr")
print(f"  mean radius of phi: {mean_radius:.4f} bohr")
print(f"  alpha, Sternheimer: {free[4]:.5f} bohr^3")
print(f"  alpha, finite field 0.001 a.u.: {free[5]:.4f} bohr^3")
print(f"  alpha converted: {free[4] * bohr**3:.4f} angstrom^3")
print("One p function added to 1s: alpha (bohr^3), its energy (hartree)")
print(f"  polarisation orbital: {alpha_phi:.4f}  {energy_phi:.4f}")
print(f"  hydrogen 2p: {alpha_2p:.4f}  {energy_2p:.4f}")
print(f"  best r^2 exp(-zeta r): {alpha_best:.4f}  {energy_best:.4f}")
print(f"  best zeta: {best_zeta:.4f} 1/bohr")
print(f"Hydrogen 1s in a hard wall at {wall_radius:.1f} bohr")
print(f"  1s energy: {wall[0]:.6f} hartree")
print(f"  lowest p energy: {wall[1]:.6f} hartree")
print(f"  mean radius of phi: {wall_mean:.4f} bohr")
print(f"  alpha, Sternheimer: {wall[4]:.4f} bohr^3")
print(f"  alpha, finite field 0.001 a.u.: {wall[5]:.4f} bohr^3")
print("Normalised phi (bohr^-1/2): r (bohr), free, confined")
for r in (1.0, 2.0, 3.0, 4.0, 5.0):
    free_value = shape(r) / math.sqrt(norm_integral)
    print(f"  {r:.1f}  {free_value:.4f}  {abs(wall_shape(r)):.4f}")
print("Hydrogen 2p, m = 1, response in the d channel")
print(f"  alpha, Sternheimer: {two_p[4]:.2f} bohr^3")
print(f"  alpha, finite field 0.0001 a.u.: {two_p[5]:.2f} bohr^3")
print("Hydrogen 2s, where no solution exists")
print(f"  2s and 2p energies: {e_2s:.6f}  {e_2p:.6f} hartree")
print(f"  size of radial dipole integral 2s-2p: {overlap_2s2p:.4f} bohr")
print("verified")
```

Printed output:

```
Source ratio at r = 1 and 2 bohr (constant for a solution)
  R = (r + r^2/2) exp(-r):   1.0000  1.0000
  R = (r^2 + r^3/2) exp(-r): -1.0000  1.5000
Outward integration, phi at r = 8.0 bohr (atomic units)
  a2 = 0.9: -55.6773
  a2 = 1.0: 0.2147
  a2 = 1.1: 56.1067
Free hydrogen 1s
  1s energy: -0.500000 hartree
  lowest p energy: -0.125000 hartree
  integral of (r^2+r^3/2)^2 exp(-2r): 4.03125 (atomic units)
  normalisation factor: 0.49806 (atomic units)
  peak of phi: 2.5616 bohr
  mean radius of phi: 3.0814 bohr
  alpha, Sternheimer: 4.50000 bohr^3
  alpha, finite field 0.001 a.u.: 4.5001 bohr^3
  alpha converted: 0.6668 angstrom^3
One p function added to 1s: alpha (bohr^3), its energy (hartree)
  polarisation orbital: 4.5000  -0.0814
  hydrogen 2p: 2.9596  -0.1250
  best r^2 exp(-zeta r): 4.4753  -0.0809
  best zeta: 0.7970 1/bohr
Hydrogen 1s in a hard wall at 5.0 bohr
  1s energy: -0.496417 hartree
  lowest p energy: 0.007594 hartree
  mean radius of phi: 2.4883 bohr
  alpha, Sternheimer: 3.4225 bohr^3
  alpha, finite field 0.001 a.u.: 3.4225 bohr^3
Normalised phi (bohr^-1/2): r (bohr), free, confined
  1.0  0.2748  0.3371
  2.0  0.5392  0.6396
  3.0  0.5579  0.6008
  4.0  0.4379  0.3434
  5.0  0.2936  0.0000
Hydrogen 2p, m = 1, response in the d channel
  alpha, Sternheimer: 156.00 bohr^3
  alpha, finite field 0.0001 a.u.: 156.00 bohr^3
Hydrogen 2s, where no solution exists
  2s and 2p energies: -0.125000  -0.125000 hartree
  size of radial dipole integral 2s-2p: 5.1962 bohr
verified
```
